# Saturation current of a metal-semiconductor contact by thermionic emission: verification in Python

```python
"""Thermionic saturation current of an ideal metal-semiconductor contact.

Result under test:  J_s = A T^2 exp(-phi/(k T)),  A = 4 pi q m k^2 / h^3
  J_s : saturation current density     A : Richardson constant
  phi : barrier from metal Fermi level to band edge at the interface
  m   : isotropic band mass            T : temperature
Bias law under test:  J = J_s (exp(q V/(k T)) - 1), V > 0 forward.
The independent road is a direct sum of the Fermi-Dirac flux over momentum.
"""
import numpy as np
from scipy.constants import e as q, h, k, m_e, pi

# Momentum grid in units of sqrt(2 m k T); the tail beyond 7 is below 1e-20.
nodes, weights = np.polynomial.legendre.leggauss(60)
ux = 3.5 * (nodes + 1.0)
wx = 3.5 * weights
ut = 7.0 * nodes
wt = 7.0 * weights
UX, UY, UZ = np.meshgrid(ux, ut, ut, indexing="ij")
W = wx[:, None, None] * wt[None, :, None] * wt[None, None, :]
U2 = UX**2 + UY**2 + UZ**2


def summed_flux(barrier, temperature, mass):
    """One-way current density (A/m^2) and full electron density (1/m^3)."""
    p_unit = np.sqrt(2 * mass * k * temperature)
    occupation = 1 / (np.exp(U2 + barrier / (k * temperature)) + 1)
    states = 2 * p_unit**3 / h**3 * W
    current = q * np.sum(states * occupation * UX * p_unit / mass)
    density = 2 * np.sum(states * occupation)  # both signs of p_x
    return current, density


def richardson(barrier, temperature, constant):
    return constant * temperature**2 * np.exp(-barrier / (k * temperature))


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Given data, converted to SI
phi_eV, T, A_cm = 0.70, 300.0, 112.0
phi = phi_eV * q
A = A_cm * 1e4
kT = k * T
mass = A * h**3 / (4 * pi * q * k**2)
A_free = 4 * pi * q * m_e * k**2 / h**3
Js = richardson(phi, T, A)
Js_cm = Js * 1e-4

# Closed formula against the summed flux, for the data and for another case
J_sum, n_interface = summed_flux(phi, T, mass)
assert close(J_sum, Js, 1e-9)
J_other, _ = summed_flux(0.5 * q, 400.0, m_e)
assert close(J_other, richardson(0.5 * q, 400.0, A_free), 1e-6)

# Degeneracy correction -z/4, tested where it is visible; next term is z^2/9
z_low = np.exp(-3.0)
ratio_low = summed_flux(3 * kT, T, mass)[0] / richardson(3 * kT, T, A)
assert abs(ratio_low - (1 - z_low / 4)) < z_low**2 / 8
assert abs(ratio_low - 1) > z_low / 5

# Kinetic-theory form with the summed density
mean_speed = np.sqrt(8 * kT / (pi * mass))
assert close(q * n_interface * mean_speed / 4, Js, 1e-9)

# Bias law from the difference of two summed flows
net = {}
for V in (0.1, -0.2):
    net[V] = summed_flux(phi - q * V, T, mass)[0] - J_sum
    assert close(net[V], Js * (np.exp(q * V / kT) - 1), 1e-8)
assert close(net[-0.2], -Js, 1e-3)

# Sensitivities from finite differences of the summed flux
dT = 0.05
slope_T = (2 + phi / kT) / T
numeric_T = np.log(summed_flux(phi, T + dT, mass)[0]
                   / summed_flux(phi, T - dT, mass)[0]) / (2 * dT)
assert close(numeric_T, slope_T, 1e-6)
dphi = 1e-3 * q
numeric_phi = np.log(summed_flux(phi + dphi, T, mass)[0]
                     / summed_flux(phi - dphi, T, mass)[0]) / (2 * dphi)
assert close(numeric_phi, -1 / kT, 1e-6)

# The quoted value is near, but two-digit rounding gives 1.8e-5
quoted_cm = 1.7e-5
assert close(Js_cm, quoted_cm, 0.05)
assert f"{J_sum * 1e-4:.1e}" == "1.8e-05"
phi_quoted = kT * np.log(A * T**2 / (quoted_cm * 1e4))
assert close(summed_flux(phi_quoted, T, mass)[0], quoted_cm * 1e4, 1e-9)

print(f"barrier phi                     = {phi_eV:.2f} eV")
print(f"barrier phi in SI               = {phi:.5e} J")
print(f"temperature T                   = {T:.0f} K")
print(f"Richardson constant, given      = {A_cm:.0f} A cm^-2 K^-2")
print(f"Richardson constant in SI       = {A:.3e} A m^-2 K^-2")
print(f"Boltzmann constant k            = {k:.6e} J/K")
print(f"elementary charge q             = {q:.6e} C")
print(f"Planck constant h               = {h:.6e} J s")
print(f"free-electron Richardson const. = {A_free:.4e} A m^-2 K^-2")
print(f"equivalent mass m/m_e           = {mass / m_e:.4f}")
print(f"kT                              = {kT:.5e} J")
print(f"kT in eV                        = {kT / q:.6f} eV")
print(f"phi/kT                          = {phi / kT:.4f}")
print(f"exp(-phi/kT)                    = {np.exp(-phi / kT):.4e}")
print(f"A T^2                           = {A * T**2:.4e} A/m^2")
print(f"J_s, formula                    = {Js:.4e} A/m^2")
print(f"J_s, summed flux                = {J_sum:.4e} A/m^2")
print(f"J_s, formula, converted         = {Js_cm:.3e} A/cm^2")
print(f"J_s relative to 1.7e-5 A/cm^2   = {Js_cm / quoted_cm:.4f}")
print(f"degeneracy correction size      = {np.exp(-phi / kT) / 4:.1e}")
print(f"flux ratio exact/formula, 3 kT  = {ratio_low:.5f}")
print(f"1 - exp(-3)/4                   = {1 - z_low / 4:.5f}")
print(f"interface electron density n    = {n_interface:.4e} m^-3")
print(f"mean speed v                    = {mean_speed:.4e} m/s")
print(f"net J at V = +0.1 V             = {net[0.1]:.4e} A/m^2")
print(f"net J at V = -0.2 V             = {net[-0.2]:.4e} A/m^2")
print(f"d ln J_s/dT                     = {slope_T:.5f} 1/K")
factor_T = richardson(phi, T + 1, A) / Js
print(f"J_s factor for T + 1 K          = {factor_T:.4f}")
factor_phi = richardson(phi + 0.01 * q, T, A) / Js
print(f"J_s factor for phi + 0.01 eV    = {factor_phi:.4f}")
print(f"barrier giving 1.7e-5 A/cm^2    = {phi_quoted / q:.5f} eV")
for kT_round in (0.0258, 0.0259):
    J_round = A * T**2 * np.exp(-phi_eV / kT_round) * 1e-4
    print(f"J_s with kT = {kT_round:.4f} eV         = {J_round:.3e} A/cm^2")
print("no test failed")
```

It prints:

```
barrier phi                     = 0.70 eV
barrier phi in SI               = 1.12152e-19 J
temperature T                   = 300 K
Richardson constant, given      = 112 A cm^-2 K^-2
Richardson constant in SI       = 1.120e+06 A m^-2 K^-2
Boltzmann constant k            = 1.380649e-23 J/K
elementary charge q             = 1.602177e-19 C
Planck constant h               = 6.626070e-34 J s
free-electron Richardson const. = 1.2017e+06 A m^-2 K^-2
equivalent mass m/m_e           = 0.9320
kT                              = 4.14195e-21 J
kT in eV                        = 0.025852 eV
phi/kT                          = 27.0772
exp(-phi/kT)                    = 1.7399e-12
A T^2                           = 1.0080e+11 A/m^2
J_s, formula                    = 1.7538e-01 A/m^2
J_s, summed flux                = 1.7538e-01 A/m^2
J_s, formula, converted         = 1.754e-05 A/cm^2
J_s relative to 1.7e-5 A/cm^2   = 1.0316
degeneracy correction size      = 4.3e-13
flux ratio exact/formula, 3 kT  = 0.98782
1 - exp(-3)/4                   = 0.98755
interface electron density n    = 3.9283e+13 m^-3
mean speed v                    = 1.1146e+05 m/s
net J at V = +0.1 V             = 8.2174e+00 A/m^2
net J at V = -0.2 V             = -1.7530e-01 A/m^2
d ln J_s/dT                     = 0.09692 1/K
J_s factor for T + 1 K          = 1.1014
J_s factor for phi + 0.01 eV    = 0.6792
barrier giving 1.7e-5 A/cm^2    = 0.70081 eV
J_s with kT = 0.0258 eV         = 1.661e-05 A/cm^2
J_s with kT = 0.0259 eV         = 1.844e-05 A/cm^2
no test failed
```
